# Can an open-shell atom have a spherical charge density?: test program

```python
"""
Result under test: the charge density of an open-shell atom is spherical
 (a) in every L = 0 state, (b) in every J = 0 or 1/2 state of definite parity,
 (c) in every equal-weight average over M of a term or level.
Symbols: l, m, s = orbital quantum numbers and spin projection of one electron;
L, S, J = total angular momenta; M = projection; zeta = spin-orbit constant;
F2 = Slater integral; Theta = -1/2 <sum(3 z^2 - r^2)> (electrons, atomic units).
Anisotropy = (largest - smallest density on the grid of directions) / mean density,
a lower bound to the value over all directions.
"""
from itertools import combinations
from math import factorial, pi, sqrt
import numpy as np
from scipy.special import lpmv
from scipy.constants import physical_constants, e as e_charge
from pyscf import gto, scf

rng = np.random.default_rng(5)

# Directions: Gauss nodes in cos(theta), plus poles and equator with zero weight
nodes, node_weights = np.polynomial.legendre.leggauss(8)
cos_values = np.concatenate([nodes, [-1.0, 0.0, 1.0]])
cos_weights = np.concatenate([node_weights, np.zeros(3)])
phi_values = 2 * pi * np.arange(12) / 12
COS = np.repeat(cos_values, 12)
PHI = np.tile(phi_values, len(cos_values))
WEIGHT = np.repeat(cos_weights, 12) * 2 * pi / 12
POLE, EQUATOR = int(np.argmax(COS)), int(np.argmin(abs(COS)))


def harmonic(l, m):
    a = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, COS) * np.exp(1j * a * PHI)
    return y if m >= 0 else (-1) ** a * y.conj()


def anisotropy(n):
    return (n.max() - n.min()) / (np.sum(WEIGHT * n) / (4 * pi))


def quadrupole_angle(n):
    """Sum over electrons of <3 cos^2(theta) - 1>."""
    return np.sum(WEIGHT * (3 * COS**2 - 1) * n)


def null_space(K):
    values, vectors = np.linalg.eigh(K)
    return vectors[:, values < 1e-8]


class OpenShell:
    """All determinants of N electrons in the shells with the given l values."""

    def __init__(self, l_values, N, radial=None):
        self.orb = [(l, m, s) for l in l_values for m in range(-l, l + 1)
                    for s in (0.5, -0.5)]
        self.dets = list(combinations(range(len(self.orb)), N))
        self.index = {d: i for i, d in enumerate(self.dets)}
        rests = list(combinations(range(len(self.orb)), N - 1))
        self.rest_index = {d: i for i, d in enumerate(rests)}
        self.spin = np.array([o[2] for o in self.orb])
        radial = radial or {}
        self.values = np.array([radial.get(l, 1.0) * harmonic(l, m)
                                for l, m, s in self.orb])
        size = len(self.orb)
        self.l_plus = np.zeros((size, size))
        self.s_plus = np.zeros((size, size))
        for i, (l1, m1, s1) in enumerate(self.orb):
            for j, (l2, m2, s2) in enumerate(self.orb):
                if l1 == l2 and s1 == s2 and m1 == m2 + 1:
                    self.l_plus[i, j] = sqrt(l2 * (l2 + 1) - m2 * (m2 + 1))
                if l1 == l2 and m1 == m2 and s1 == s2 + 1:
                    self.s_plus[i, j] = 1.0
        self.ML = np.array([sum(self.orb[i][1] for i in d) for d in self.dets])
        self.MS = np.array([sum(self.orb[i][2] for i in d) for d in self.dets])
        self.MJ = self.ML + self.MS
        LP, SP = self.lift(self.l_plus), self.lift(self.s_plus)
        self.L2 = self.square(LP, self.ML)
        self.S2 = self.square(SP, self.MS)
        self.J2 = self.square(LP + SP, self.MJ)
        self.one = np.eye(len(self.dets))

    @staticmethod
    def square(raising, M):
        return raising.T @ raising + np.diag(M**2 + M)

    def lift(self, A):
        """One-electron matrix A as an operator on the determinants."""
        out = np.zeros((len(self.dets), len(self.dets)))
        targets = [[int(i) for i in np.flatnonzero(abs(A[:, j]) > 1e-12)]
                   for j in range(len(A))]
        for col, d in enumerate(self.dets):
            for slot, j in enumerate(d):
                rest = d[:slot] + d[slot + 1:]
                for i in targets[j]:
                    if i in rest:
                        continue
                    place = sum(r < i for r in rest)
                    row = self.index[tuple(sorted(rest + (i,)))]
                    out[row, col] += (-1) ** (slot + place) * A[i, j]
        return out

    def select(self, **wanted):
        """Orthonormal basis of the states with the wanted eigenvalues."""
        K = np.zeros_like(self.one)
        for name, value in wanted.items():
            op = getattr(self, name)
            op = np.diag(op) if op.ndim == 1 else op
            D = op - value * self.one
            K = K + D @ D
        return null_space(K)

    def spin_densities(self, state):
        """Density by direction, all other electrons summed over."""
        removed = np.zeros((len(self.orb), len(self.rest_index)), complex)
        for c, d in zip(state, self.dets):
            for slot, j in enumerate(d):
                rest = d[:slot] + d[slot + 1:]
                removed[j, self.rest_index[rest]] += (-1) ** slot * c
        return [(abs(self.values[self.spin == s].T
                     @ removed[self.spin == s]) ** 2).sum(axis=1)
                for s in (0.5, -0.5)]

    def density(self, state):
        return sum(self.spin_densities(state))


def random_state(basis):
    k = basis.shape[1]
    c = rng.normal(size=k) + 1j * rng.normal(size=k)
    return basis @ (c / np.linalg.norm(c))


# Unsoeld's sum
unsold_error = max(np.max(abs(sum(abs(harmonic(l, m)) ** 2
                   for m in range(-l, l + 1)) - (2 * l + 1) / (4 * pi)))
                   for l in range(5))
assert unsold_error < 1e-12
print(f"Unsoeld sum, largest error for l = 0..4: {unsold_error:.1e}")

# Counting from the table of determinants, against diagonalization
print("Configuration: number of S terms, number of levels with J < 1")
shells = {}
worst_S = worst_J = 0.0
for letter, l, top in (("p", 1, 5), ("d", 2, 5)):
    for N in range(1, top + 1):
        sh = shells[letter + str(N)] = OpenShell([l], N)
        low = 0.5 * (N % 2)
        s_terms = (np.sum((sh.ML == 0) & (sh.MS == low))
                   - np.sum((sh.ML == 1) & (sh.MS == low)))
        j_levels = np.sum(sh.MJ == low) - np.sum(sh.MJ == low + 1)
        assert s_terms == sh.select(L2=0, MS=low).shape[1]
        assert j_levels == sh.select(J2=low * (low + 1), MJ=low).shape[1]
        print(f"  {letter}^{N}: {s_terms}, {j_levels}")
        s_space = sh.select(L2=0)
        j_space = sh.select(J2=low * (low + 1))
        for trial in range(3):
            if s_space.shape[1]:
                worst_S = max(worst_S, anisotropy(
                    sh.density(random_state(s_space))))
            if j_space.shape[1]:
                worst_J = max(worst_J, anisotropy(
                    sh.density(random_state(j_space))))

# Mixed s and d shells with unequal radial amplitudes at the chosen radius
mixed = OpenShell([0, 2], 3, radial={0: 0.7, 2: 1.0})
for trial in range(3):
    worst_S = max(worst_S, anisotropy(
        mixed.density(random_state(mixed.select(L2=0)))))
    worst_J = max(worst_J, anisotropy(
        mixed.density(random_state(mixed.select(J2=0.75)))))
assert anisotropy(mixed.density(random_state(mixed.one))) > 0.01
assert worst_S < 1e-9 and worst_J < 1e-9
print(f"Largest anisotropy, random L = 0 states: {worst_S:.1e}")
print(f"Largest anisotropy, random J = 0 or 1/2 states: {worst_J:.1e}")

# p^2: the S combination against one determinant
p2 = shells["p2"]
p0_pair = p2.index[tuple(i for i, o in enumerate(p2.orb) if o[1] == 0)]
singlet_S = p2.select(L2=0)[:, 0]
pair_probability = abs(singlet_S[p0_pair]) ** 2
pair_anisotropy = anisotropy(p2.density(p2.one[p0_pair]))
assert abs(pair_probability - 1 / 3) < 1e-10 and pair_anisotropy > 1
print(f"p^2 1S: probability of the determinant p0^2: {pair_probability:.4f}")
print(f"p^2: anisotropy of p0^2 alone: {pair_anisotropy:.3f}")

# d^3 4P: orbitally polarized state against its J = 1/2 level
d3 = shells["d3"]
polarized = d3.select(L2=2, S2=3.75, ML=1, MS=1.5)
half_level = d3.select(L2=2, S2=3.75, J2=0.75)
assert polarized.shape[1] == 1 and half_level.shape[1] == 2
a_pol = anisotropy(d3.density(polarized[:, 0]))
a_half = anisotropy(d3.density(random_state(half_level)))
assert a_pol > 0.05 and a_half < 1e-9
print(f"d^3 4P, M_L = 1, M_S = 3/2: anisotropy {a_pol:.3f}")
print(f"d^3 4P, J = 1/2: anisotropy {a_half:.1e}")

# Averages over M: term 3F at fixed spin projection, and level 3F2
d2 = shells["d2"]
for label, basis, count in (
        ("term 3F, M_S = 1", d2.select(L2=12, S2=2, MS=1), 7),
        ("level 3F2", d2.select(L2=12, S2=2, J2=6), 5)):
    assert basis.shape[1] == count
    average = sum(d2.density(v) for v in basis.T) / count
    single = anisotropy(d2.density(random_state(basis)))
    assert anisotropy(average) < 1e-9 and single > 0.01
    print(f"d^2 {label}: anisotropy of M average {anisotropy(average):.1e}")
top_F = d2.select(L2=12, S2=2, ML=3, MS=1)[:, 0]
print(f"d^2 3F, M_L = 3: anisotropy {anisotropy(d2.density(top_F)):.3f}")

# A spherical state with L = 2: the determinant (+1)^2 (0) of p^3
p3 = shells["p3"]
det_D = tuple(i for i, o in enumerate(p3.orb)
              if o[1] == 1 or (o[1] == 0 and o[2] == 0.5))
state_D = p3.one[p3.index[det_D]]
assert np.allclose(p3.L2 @ state_D, 6 * state_D)
assert np.allclose(p3.S2 @ state_D, 0.75 * state_D)
a_D = anisotropy(p3.density(state_D))
assert a_D < 1e-12
print(f"p^3 2D, M_L = 2: anisotropy {a_D:.1e}")

# Spin-orbit coupling in p^3: the lowest J = 3/2 level, M = 3/2
same_spin = p3.spin[:, None] == p3.spin[None, :]
repulsion = np.zeros_like(p3.one)
for q in range(-2, 3):
    C = sqrt(4 * pi / 5) * harmonic(2, q)
    matrix = ((p3.values.conj() * (WEIGHT * C)) @ p3.values.T).real * same_spin
    lifted = p3.lift(matrix)
    repulsion += 0.5 * lifted @ lifted.T
flip = p3.l_plus @ p3.s_plus.T
l_dot_s = 0.5 * (flip + flip.T) + np.diag([m * s for l, m, s in p3.orb])
spin_orbit = p3.lift(l_dot_s)
sector = np.flatnonzero(p3.MJ == 1.5)


def lowest_level(zeta_over_F2):
    H = repulsion + zeta_over_F2 * spin_orbit
    energies, vectors = np.linalg.eigh(H[np.ix_(sector, sector)])
    state = np.zeros(len(p3.dets))
    state[sector] = vectors[:, 0]
    assert np.allclose(p3.J2 @ state, 3.75 * state, atol=1e-8)
    return energies, quadrupole_angle(p3.density(state))


levels, q_none = lowest_level(0.0)
assert abs(levels[1] - levels[0] - 9 / 25) < 1e-10 and abs(q_none) < 1e-10
q_strong = lowest_level(0.2)[1]
cubic_ratio = lowest_level(0.01)[1] / lowest_level(0.005)[1]
assert abs(q_strong) > 1e-3 and abs(cubic_ratio - 8) < 0.1
print("p^3 4S3/2, M = 3/2: sum of <3cos^2(theta)-1>")
print(f"  zeta/F2 = 0: {abs(q_none):.1e} (magnitude)")
print(f"  zeta/F2 = 0.2: {q_strong:.4f}")
print(f"  ratio for zeta/F2 = 0.01 and 0.005: {cubic_ratio:.3f}")

# J = 1/2 without definite parity: s1/2 and p1/2 mixed
sp = OpenShell([0, 1], 1)
basis = sp.select(J2=0.75, MJ=0.5)
start = np.array([float(m == 0 and s == 0.5) for l, m, s in sp.orb])
hybrid = basis @ (basis.T @ start)
hybrid /= np.linalg.norm(hybrid)
n_hybrid = sp.density(hybrid)
dipole = np.sum(WEIGHT * COS * n_hybrid)
assert abs(dipole) > 0.1 and abs(quadrupole_angle(n_hybrid)) < 1e-12
print(f"s1/2 + p1/2 mixture: <cos(theta)> = {dipole:.4f}")
print(f"  <3cos^2(theta)-1> magnitude: {abs(quadrupole_angle(n_hybrid)):.1e}")


# Boron 1s2 2s2 2p, restricted open-shell Hartree-Fock, s and p functions only
def boron(s_set, p_set):
    mol = gto.M(atom="B 0 0 0", spin=1, symmetry="D2h", verbose=0,
                basis={"B": gto.expand_etbs([(0, *s_set), (1, *p_set)])})
    mf = scf.ROHF(mol)
    mf.irrep_nelec = {"Ag": (2, 2), "B1u": (1, 0)}
    mf.conv_tol = 1e-11
    energy = mf.kernel()
    assert mf.converged
    coeff, occ = np.asarray(mf.mo_coeff), np.asarray(mf.mo_occ)
    p_orbital = coeff[:, occ == 1][:, 0]
    r2 = p_orbital @ mol.intor("int1e_r2") @ p_orbital
    return mol, energy, coeff[:, occ == 2], p_orbital, r2


small = boron((18, 0.03, 2.3), (12, 0.02, 2.3))
mol, energy, s_orbitals, p_orbital, r2 = boron((20, 0.02, 2.2), (14, 0.015, 2.1))
assert abs(small[1] - energy) < 2e-4 and abs(small[4] - r2) < 2e-3
print(f"Boron Hartree-Fock energy: {energy:.4f} hartree")
print(f"Boron <r^2> of 2p: {r2:.3f} bohr^2")


def radial_parts(r):
    """Density of the four s electrons, and R(r)^2 of the 2p electron."""
    points = np.column_stack([0 * r, 0 * r, r])
    ao = mol.eval_gto("GTOval_sph", points)
    return (2 * np.sum((ao @ s_orbitals) ** 2, axis=1),
            (ao @ p_orbital) ** 2 * 4 * pi / 3)


off_axis = mol.eval_gto("GTOval_sph", np.array([[1.0, 0.5, 0.0]])) @ p_orbital
assert abs(off_axis[0]) < 1e-8
t, wt = np.polynomial.legendre.leggauss(300)
r = 2 * (1 + t) / (1 - t)
wr = wt * 4 / (1 - t) ** 2
s_part, p_part = radial_parts(r)
s_two, p_two = radial_parts(np.array([2.0]))
p1 = shells["p1"]
one_flip = p1.l_plus @ p1.s_plus.T
ls_one = p1.lift(0.5 * (one_flip + one_flip.T)
                 + np.diag([m * s for l, m, s in p1.orb]))
moments = {}
print("Boron levels: Theta; density at r = 2 bohr on axis, on equator")
for name, J, M, factor in (("1/2, M=1/2", 0.5, 0.5, 0.0),
                           ("3/2, M=3/2", 1.5, 1.5, 0.2),
                           ("3/2, M=1/2", 1.5, 0.5, -0.2)):
    state = p1.select(J2=J * (J + 1), MJ=M)[:, 0]
    up, down = p1.spin_densities(state)
    angular = up + down
    full = s_part[:, None] + p_part[:, None] * angular[None, :]
    volume = (wr * r**2)[:, None] * WEIGHT[None, :]
    assert abs(np.sum(volume * full) - 5) < 1e-5
    theta = -0.5 * np.sum(volume * full * r[:, None] ** 2 * (3 * COS**2 - 1))
    assert abs(theta - factor * r2) < 1e-5
    coupling = state @ ls_one @ state
    assert abs(coupling - (-1.0 if J == 0.5 else 0.5)) < 1e-10
    moments[name] = theta
    at_two = s_two[0] + p_two[0] * angular
    shown = theta if abs(theta) > 1e-8 else 0.0
    print(f"  J={name}: {shown:.3f} e bohr^2; {at_two[POLE]:.5f},"
          f" {at_two[EQUATOR]:.5f} bohr^-3; <l.s> = {coupling:.2f}")
    if J == 0.5:
        assert anisotropy(angular) < 1e-12
        weights = {(m, s): abs(c) ** 2 for c, (l, m, s) in zip(state, p1.orb)}
        spin_density = up - down
        assert np.allclose(spin_density, (2 * COS**2 - 1) / (4 * pi))
        print(f"    weights: p0 up {weights[0, 0.5]:.4f},"
              f" p+1 down {weights[1, -0.5]:.4f}")
        print(f"    4 pi x angular spin density: axis"
              f" {4 * pi * spin_density[POLE]:.3f}, equator"
              f" {4 * pi * spin_density[EQUATOR]:.3f}")
quartet = p1.select(J2=3.75)
average = sum(p1.density(v) for v in quartet.T) / 4
assert quartet.shape[1] == 4 and anisotropy(average) < 1e-12
print(f"Boron J=3/2, M average: anisotropy {anisotropy(average):.1e}")
bohr = physical_constants["Bohr radius"][0]
theta_SI = moments["3/2, M=3/2"] * e_charge * bohr**2
print(f"Boron J=3/2, M=3/2: Theta = {theta_SI:.3e} C m^2")
print("no test failed")
```

Printed output:

```
Unsoeld sum, largest error for l = 0..4: 2.8e-16
Configuration: number of S terms, number of levels with J < 1
  p^1: 0, 1
  p^2: 1, 2
  p^3: 1, 1
  p^4: 1, 2
  p^5: 0, 1
  d^1: 0, 0
  d^2: 1, 2
  d^3: 0, 2
  d^4: 2, 5
  d^5: 2, 4
Largest anisotropy, random L = 0 states: 3.8e-15
Largest anisotropy, random J = 0 or 1/2 states: 3.9e-14
p^2 1S: probability of the determinant p0^2: 0.3333
p^2: anisotropy of p0^2 alone: 3.000
d^3 4P, M_L = 1, M_S = 3/2: anisotropy 0.500
d^3 4P, J = 1/2: anisotropy 5.7e-15
d^2 term 3F, M_S = 1: anisotropy of M average 1.2e-15
d^2 level 3F2: anisotropy of M average 1.4e-15
d^2 3F, M_L = 3: anisotropy 1.241
p^3 2D, M_L = 2: anisotropy 8.1e-16
p^3 4S3/2, M = 3/2: sum of <3cos^2(theta)-1>
  zeta/F2 = 0: 4.9e-15 (magnitude)
  zeta/F2 = 0.2: -0.0617
  ratio for zeta/F2 = 0.01 and 0.005: 7.999
s1/2 + p1/2 mixture: <cos(theta)> = 0.2887
  <3cos^2(theta)-1> magnitude: 1.7e-15
Boron Hartree-Fock energy: -24.5291 hartree
Boron <r^2> of 2p: 6.146 bohr^2
Boron levels: Theta; density at r = 2 bohr on axis, on equator
  J=1/2, M=1/2: 0.000 e bohr^2; 0.02526, 0.02526 bohr^-3; <l.s> = -1.00
    weights: p0 up 0.3333, p+1 down 0.6667
    4 pi x angular spin density: axis 1.000, equator -1.000
  J=3/2, M=3/2: 1.229 e bohr^2; 0.01774, 0.02902 bohr^-3; <l.s> = 0.50
  J=3/2, M=1/2: -1.229 e bohr^2; 0.03278, 0.02150 bohr^-3; <l.s> = 0.50
Boron J=3/2, M average: anisotropy 7.0e-16
Boron J=3/2, M=3/2: Theta = 5.515e-40 C m^2
no test failed
```
